**Open-chain Drude weight and its finite-frequency peaks**

The program tests that a chain with open ends has Drude weight $D=0$, and that in a clean half-filled metal the weight moves to energies $m\pi\hbar v/L$, $m$ odd, with shares $8/(\pi m)^2$. Here $L=(N+1)a$ is the length, $a$ the spacing, $N$ the number of sites and $v$ the Fermi velocity. It asserts the cancellation for a small interacting, disordered chain, and compares the Kubo value with the energy curvature for both the chain and a ring. It also asserts the velocity matrix elements, the current after a field pulse, the static polarizability and the formula with charge-conserving collisions, each against a separate numerical calculation. For $N=100$ and $L=25.25$ nm the first peak lies at 0.124 eV and carries 0.81 of the bulk Drude weight. With smoothing fixed at 0.1 eV, the response rises from 0.325 of the bulk value at 25.25 nm to 0.900 at 200.25 nm. Coulomb forces in the random-phase approximation, softened at the distance $a$, raise the main peak of the 100-site chain by a factor of 2.6; the factor depends on this softening length and on the chain length.

## Numerical verification

```python
"""
Result under test: a finite tight-binding chain with open ends has Drude weight
D = 0 exactly; in a clean metal the weight sits in peaks at m*pi*hbar*v/L (m odd)
with shares 8/(pi*m)^2, and these peaks add up to the Drude response for long L.

Symbols: t hopping (eV), a spacing (nm), N sites, L=(N+1)a length, hv = hbar*v
= 2ta (eV nm), eta smoothing energy, gamma collision energy hbar/tau (eV).
Velocity matrices are in units a/hbar, so their entries are in eV.
'kin' is minus the hopping energy, both spins; it fixes the total optical weight.
Frequencies are written as energies hbar*omega in eV.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import expit

t, a, N0 = 2.0, 0.25, 100
mfp, temperature = 30.0, 380.0
SPIN = 2
hv = 2 * t * a
hbar_fs = sc.hbar / sc.e * 1e15
kT = sc.k * temperature / sc.e
gamma = hv / mfp
L0 = (N0 + 1) * a


# ---------- interacting, disordered small systems: D from Kubo and from curvature
def many_body(n_sites, n_el, ring, repulsion, site_energy):
    basis = list(itertools.combinations(range(n_sites), n_el))
    index = {s: i for i, s in enumerate(basis)}
    bonds = [(j, (j + 1) % n_sites) for j in range(n_sites if ring else n_sites - 1)]
    forward = np.zeros((len(basis), len(basis)))
    diag = np.zeros(len(basis))
    for s, i in index.items():
        diag[i] = sum(site_energy[j] for j in s)
        for j, k in bonds:
            if j in s and k in s:
                diag[i] += repulsion
            if j in s and k not in s:
                lo, hi = min(j, k), max(j, k)
                sign = (-1) ** sum(lo < q < hi for q in s)
                new = tuple(sorted([q for q in s if q != j] + [k]))
                forward[index[new], i] += sign

    def hamiltonian(phase):
        hop = -np.exp(1j * phase) * forward
        return hop + hop.conj().T + np.diag(diag)

    energy, states = np.linalg.eigh(hamiltonian(0.0))
    ground = states[:, 0]
    current = -1j * (forward - forward.T)
    stiffness = np.real(ground.conj() @ (forward + forward.T) @ ground)
    elements = states.conj().T @ current @ ground
    kubo_value = stiffness - 2 * np.sum(np.abs(elements[1:]) ** 2
                                        / (energy[1:] - energy[0]))
    h = 2e-3
    e0 = [np.linalg.eigvalsh(hamiltonian(p))[0] for p in (-h, 0.0, h)]
    return stiffness, kubo_value, (e0[0] - 2 * e0[1] + e0[2]) / h**2


rng = np.random.default_rng(3)
disorder = rng.uniform(-0.5, 0.5, 8)
mb_open = many_body(8, 3, False, 1.5, disorder)
mb_ring = many_body(8, 3, True, 1.5, disorder)
assert abs(mb_open[1]) < 1e-10 and abs(mb_open[2]) < 1e-6
assert mb_ring[1] > 0.1 and abs(mb_ring[1] - mb_ring[2]) < 1e-4


# ---------- independent electrons on an open chain
def chain_matrix(n, dimer=0.0):
    hop = -t * (1 + dimer * (-1.0) ** np.arange(n - 1))
    return np.diag(hop, 1) + np.diag(hop, -1)


def kubo(n, dimer=0.0, thermal=0.0):
    """Transition energies, optical weights, level differences, kin, velocities."""
    h = chain_matrix(n, dimer)
    site = np.arange(n)
    energy, phi = np.linalg.eigh(h)
    vel = phi.T @ (h * (site[None, :] - site[:, None])) @ phi
    occ = expit(-energy / thermal) if thermal else (energy < 0).astype(float)
    p, q = np.triu_indices(n, 1)
    keep = occ[p] - occ[q] > 1e-14
    p, q = p[keep], q[keep]
    gap = energy[q] - energy[p]
    weight = 2 * SPIN * (occ[p] - occ[q]) * vel[p, q] ** 2 / gap
    return gap, weight, q - p, -SPIN * np.sum(occ * energy), vel


def bulk_kin(n):
    return 2 * hv * (n + 1) * a / (np.pi * a**2)


sizes = (50, 100, 200, 400, 800)
data = {n: kubo(n) for n in sizes}
gap0, weight0, step0, kin0, vel0 = data[N0]
for n in sizes:
    assert abs(data[n][3] - data[n][1].sum()) < 1e-9 * data[n][3]

# force on the electrons acts only on the two end sites
H = chain_matrix(N0)
X = np.diag(np.arange(1.0, N0 + 1))
C = H @ X - X @ H
force = H @ C - C @ H
expected = np.zeros((N0, N0))
expected[0, 0], expected[-1, -1] = -2 * t**2, 2 * t**2
assert np.allclose(force, expected, atol=1e-10)

# velocity matrix elements against the closed formula
k = np.pi * np.arange(1, N0 + 1) / (N0 + 1)
P, Q = np.triu_indices(N0, 1)
formula = (4 * t / (N0 + 1) * np.sin(k[P]) * np.sin(k[Q])
           / np.abs(np.cos(k[P]) - np.cos(k[Q]))) * ((Q - P) % 2)
assert np.allclose(np.abs(vel0[P, Q]), formula, atol=1e-9)


def share(n, m, result=None):
    g, w, s, _, _ = result or data[n]
    return w[s == m].sum() / bulk_kin(n)


for m in (1, 3, 5):
    assert abs(share(400, m) - 8 / (np.pi * m) ** 2) < 1e-3
    g = data[400][0][data[400][2] == m]
    assert np.allclose(g, m * np.pi * hv / (401 * a), rtol=2e-3)
assert share(400, 2) < 1e-12
v_edge = abs(vel0[N0 // 2 - 1, N0 // 2])
assert abs(v_edge / (2 * t) - 2 / np.pi) < 1e-3

# clean ring: current conserved, all weight at zero frequency
nr = 102
ring = chain_matrix(nr)
ring[0, -1] = ring[-1, 0] = -t
ring_vel = chain_matrix(nr) * (np.arange(nr)[None, :] - np.arange(nr)[:, None])
ring_vel[-1, 0], ring_vel[0, -1] = -t, t
assert np.allclose(ring @ ring_vel, ring_vel @ ring)
ring_levels = np.linalg.eigvalsh(ring)
kin_ring = -SPIN * ring_levels[:nr // 2].sum()
sigma_ring = sc.e**2 / sc.hbar * a**2 * kin_ring / (nr * a) / gamma
sigma_bulk = 4 * sc.e**2 / sc.h * mfp
assert abs(sigma_ring / sigma_bulk - 1) < 1e-3


# ---------- sum of peaks against the closed form
def peak_sum(n, z):
    g, w = data[n][:2]
    return np.sum(w * z / (z**2 - g**2)) / bulk_kin(n)


def closed(n, z):
    y = z * (n + 1) * a / (2 * hv)
    return (1 - np.tan(y) / y) / z


err = {}
for n in (100, 400):
    z = (0.5 + 0.3j) * np.pi * hv / ((n + 1) * a)
    err[n] = abs(peak_sum(n, z) / closed(n, z) - 1)
assert err[100] < 5e-3 and err[400] < err[100] / 4

eta = 0.1
smooth = {}
for n in (100, 200, 400, 800):
    u = eta * (n + 1) * a / (2 * hv)
    smooth[n] = (np.real(1j * eta * peak_sum(n, 1j * eta)), 1 - np.tanh(u) / u)
    assert abs(smooth[n][0] - smooth[n][1]) < 0.01
assert smooth[800][0] > smooth[400][0] > smooth[200][0] > smooth[100][0]

# ---------- current after a short field pulse, by direct propagation
levels, orbitals = np.linalg.eigh(H)
kick = 1e-5
site = np.arange(N0)
velocity_op = 1j * H * (site[None, :] - site[:, None])
start = np.exp(1j * kick * site)[:, None] * orbitals[:, :N0 // 2]
coeff = orbitals.T @ start
pulse = {}
for frac in (0.25, 0.5, 0.75, 1.0):
    time = frac * L0 / hv
    psi = orbitals @ (np.exp(-1j * levels * time)[:, None] * coeff)
    current = SPIN * np.real(np.sum(psi.conj() * (velocity_op @ psi)))
    direct = current / kick
    assert abs(direct - np.sum(weight0 * np.cos(gap0 * time))) < 1e-4 * kin0
    pulse[frac] = direct / bulk_kin(N0)
    # missing optical weight and unequal level spacing, both finite-N effects,
    # round the corners of the triangle
    assert abs(pulse[frac] - (1 - 2 * frac)) < 0.08

# ---------- static polarizability from a finite field
x = (site - (N0 - 1) / 2) * a
dipole = []
field = 1e-6
for f in (-field, field):
    orb = np.linalg.eigh(H + f * np.diag(x))[1][:, :N0 // 2]
    dipole.append(-SPIN * np.sum(x[:, None] * orb**2))
alpha = (dipole[1] - dipole[0]) / (2 * field)
alpha_formula = L0**3 / (6 * np.pi * hv)
assert abs(alpha / alpha_formula - 1) < 0.02


# ---------- collisions that conserve charge, closed ends; relative to dc Drude
def damped(length, w):
    y = length * np.sqrt(w * (w + 1j * gamma)) / (2 * hv)
    return 1j * gamma / (w + 1j * gamma) * (1 - np.tan(y) / y)


def damped_numeric(length, w, points=4000):
    h = length / (points + 1)
    band = np.zeros((3, points), complex)
    band[0, 1:] = band[2, :-1] = hv**2 / h**2
    band[1] = -2 * hv**2 / h**2 + w * (w + 1j * gamma)
    j = solve_banded((1, 1), band, np.full(points, 1j * w * gamma))
    return j.sum() * h / length


for length, w in ((L0, 0.1), (L0, 0.01), (250.0, 0.01)):
    assert abs(damped_numeric(length, w) - damped(length, w)) < 1e-3
assert abs(damped(L0, 1e-7)) < 1e-4
grid = np.linspace(0.05, 0.2, 3001)
real_part = damped(L0, grid).real
peak_at, peak_height = grid[real_part.argmax()], real_part.max()
w_low = 0.01
drude_low = 1j * gamma / (w_low + 1j * gamma)
deviation = {n: abs(damped(n, w_low) / drude_low - 1) for n in (25, 250, 2500)}
assert deviation[2500] < 0.1 < deviation[25]

# ---------- insulator for contrast
dimer = {n: kubo(n, dimer=0.1) for n in (100, 400)}
for n in dimer:
    assert abs(dimer[n][3] - dimer[n][1].sum()) < 1e-9 * dimer[n][3]
dimer_gap = {n: dimer[n][0].min() for n in dimer}
assert dimer_gap[400] > 0.95 * dimer_gap[100]
assert data[400][0].min() < 0.3 * data[100][0].min()

# ---------- size of neglected effects
warm = kubo(N0, thermal=kT)
assert abs(warm[3] - warm[1].sum()) < 1e-8 * warm[3]
warm_share = share(N0, 1, warm)
assert abs(warm_share - share(N0, 1)) < 0.01

# Coulomb forces in the random-phase approximation, softened at distance a
density = SPIN * np.sum(orbitals[:, :N0 // 2] ** 2, axis=1)
assert np.allclose(density, 1.0)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
V = coulomb / np.sqrt((x[:, None] - x[None, :]) ** 2 + a**2)
I, A = np.meshgrid(np.arange(N0 // 2), np.arange(N0 // 2, N0), indexing="ij")
I, A = I.ravel(), A.ravel()
rho_all = orbitals[:, I] * orbitals[:, A]
d_all = levels[A] - levels[I]
odd = (A - I) % 2 == 1
rho, d = rho_all[:, odd], d_all[odd]
root = np.sqrt(d)
casida = 4 * root[:, None] * (rho.T @ (V @ rho)) * root[None, :]
casida[np.diag_indices(len(d))] += d**2
w2, modes = np.linalg.eigh(casida)
strength = 4 * (modes.T @ (root * (x @ rho))) ** 2
zt = 0.2 + 0.05j
chi0 = 4 * (rho_all * (d_all / (zt**2 - d_all**2))) @ rho_all.T
response = x @ np.linalg.solve(np.eye(N0) - chi0 @ V, chi0 @ x)
assert abs(response / np.sum(strength / (zt**2 - w2)) - 1) < 1e-6
main = strength.argmax()
plasmon, plasmon_share = np.sqrt(w2[main]), strength[main] / (a**2 * kin0)
assert plasmon > gap0.min()

# spherical Fermi surface: channels weighted by their Drude weight
norm = quad(lambda c: c * c, 0, 1)[0]
mean_v = quad(lambda c: c * c * c, 0, 1)[0] / norm
spread_v = np.sqrt(quad(lambda c: c * c * (c - mean_v) ** 2, 0, 1)[0] / norm)

# ---------- output
print(f"hopping t = {t:.2f} eV, spacing a = {a:.2f} nm, sites N = {N0}")
print(f"length L = {L0:.2f} nm, hbar*v = {hv:.3f} eV nm")
print(f"Fermi velocity = {hv * 1e-9 * sc.e / sc.hbar:.3e} m/s")
print(f"mean free path = {mfp:.0f} nm, temperature = {temperature:.0f} K")
print(f"collision energy hbar/tau = {gamma:.4f} eV")
print("Interacting disordered 8 sites, 3 spinless electrons (hopping units)")
print("  repulsion 1.5, site energies random in -0.5..0.5")
print(f"  open: hopping term {mb_open[0]:.4f}, net |D| {abs(mb_open[1]):.0e}")
print(f"  ring: hopping term {mb_ring[0]:.4f}, net D {mb_ring[1]:.4f}")
print(f"  ring: D from energy curvature {mb_ring[2]:.4f}")
print("Clean open chain, N = 100")
print(f"  hopping term {kin0:.4f} eV, sum of peaks {weight0.sum():.4f} eV")
print(f"  hopping term / bulk value = {kin0 / bulk_kin(N0):.4f}")
print(f"  pi*hbar*v/L = {np.pi * hv / L0:.4f} eV")
for m in (1, 3, 5):
    print(f"  m={m}: mean energy {gap0[step0 == m].mean():.4f} eV, "
          f"share {share(N0, m):.4f}, 8/(pi m)^2 {8 / (np.pi * m)**2:.4f}")
print("First peak: N, L (nm), energy (eV), energy*L (eV nm)")
for n in sizes:
    e1 = data[n][0].min()
    print(f"  {n:4d} {(n + 1) * a:7.2f} {e1:.5f} {e1 * (n + 1) * a:.4f}")
print(f"Dimerised +-10%: first peak {dimer_gap[100]:.4f} eV (N=100), "
      f"{dimer_gap[400]:.4f} eV (N=400)")
print(f"Transit time L/v = {L0 / hv * hbar_fs:.2f} fs")
print("Current after pulse / bulk ring value: t/(L/v), computed, 1-2vt/L")
for frac, value in pulse.items():
    print(f"  {frac:.2f} {value:8.4f} {1 - 2 * frac:8.4f}")
print(f"Smoothing eta = {eta:.2f} eV: L (nm), Drude fraction, closed form")
for n, (num, ref) in smooth.items():
    print(f"  {(n + 1) * a:7.2f} {num:.4f} {ref:.4f}")
print(f"Polarizability = {alpha:.1f}, formula {alpha_formula:.1f} e^2 nm^2/eV")
print(f"Bulk dc Drude sigma per chain = {sigma_bulk * 1e3:.3f} mS nm")
print("With collisions and closed ends, L = 25.25 nm")
print(f"  |sigma|/dc Drude at 1e-7 eV = {abs(damped(L0, 1e-7)):.1e}")
print(f"  first peak at {peak_at:.4f} eV, Re sigma/dc Drude {peak_height:.3f}")
print(f"Relative deviation from Drude at {w_low:.2f} eV:")
for length, value in deviation.items():
    print(f"  L = {length} nm: {value:.4f}")
print("Neglected effects, N = 100")
print(f"  kT = {kT:.4f} eV; m=1 share at 380 K = {warm_share:.4f}")
print(f"  Coulomb (RPA): main peak {plasmon:.4f} eV, share {plasmon_share:.3f}")
print(f"  Coulomb shift factor = {plasmon / gap0.min():.2f}")
print(f"  Fermi sphere: mean v_x/v = {mean_v:.3f}, spread {spread_v:.3f}")
print(f"  field with e*F*L = first peak: {gap0.min() / L0 * 10:.4f} MV/cm")
print("checks complete")
```

It prints:

```
hopping t = 2.00 eV, spacing a = 0.25 nm, sites N = 100
length L = 25.25 nm, hbar*v = 1.000 eV nm
Fermi velocity = 1.519e+06 m/s
mean free path = 30 nm, temperature = 380 K
collision energy hbar/tau = 0.0333 eV
Interacting disordered 8 sites, 3 spinless electrons (hopping units)
  repulsion 1.5, site energies random in -0.5..0.5
  open: hopping term 4.1862, net |D| 3e-15
  ring: hopping term 4.6769, net D 4.4993
  ring: D from energy curvature 4.4993
Clean open chain, N = 100
  hopping term 253.2048 eV, sum of peaks 253.2048 eV
  hopping term / bulk value = 0.9845
  pi*hbar*v/L = 0.1244 eV
  m=1: mean energy 0.1244 eV, share 0.8103, 8/(pi m)^2 0.8106
  m=3: mean energy 0.3730 eV, share 0.0897, 8/(pi m)^2 0.0901
  m=5: mean energy 0.6209 eV, share 0.0321, 8/(pi m)^2 0.0324
First peak: N, L (nm), energy (eV), energy*L (eV nm)
    50   12.75 0.24636 3.1411
   100   25.25 0.12441 3.1415
   200   50.25 0.06252 3.1416
   400  100.25 0.03134 3.1416
   800  200.25 0.01569 3.1416
Dimerised +-10%: first peak 0.8312 eV (N=100), 0.8023 eV (N=400)
Transit time L/v = 16.62 fs
Current after pulse / bulk ring value: t/(L/v), computed, 1-2vt/L
  0.25   0.5000   0.5000
  0.50  -0.0000   0.0000
  0.75  -0.5001  -0.5000
  1.00  -0.9686  -1.0000
Smoothing eta = 0.10 eV: L (nm), Drude fraction, closed form
    25.25 0.3252 0.3253
    50.25 0.6071 0.6072
   100.25 0.8005 0.8005
   200.25 0.9001 0.9001
Polarizability = 853.8, formula 854.0 e^2 nm^2/eV
Bulk dc Drude sigma per chain = 4.649 mS nm
With collisions and closed ends, L = 25.25 nm
  |sigma|/dc Drude at 1e-7 eV = 1.8e-07
  first peak at 0.1244 eV, Re sigma/dc Drude 0.811
Relative deviation from Drude at 0.01 eV:
  L = 25 nm: 1.0050
  L = 250 nm: 0.4749
  L = 2500 nm: 0.0429
Neglected effects, N = 100
  kT = 0.0327 eV; m=1 share at 380 K = 0.8102
  Coulomb (RPA): main peak 0.3234 eV, share 0.839
  Coulomb shift factor = 2.60
  Fermi sphere: mean v_x/v = 0.750, spread 0.194
  field with e*F*L = first peak: 0.0493 MV/cm
checks complete
```
